Shift of the three-phase point by low-energy excitations: the Blume–Capel model on the square lattice

MODEL AND CONVENTIONS

Each site i of the square lattice carries a spin s_i = −1, 0 or +1, and

H = J Σ_<ij> (s_i − s_j)² − λ Σ_i s_i² − h Σ_i s_i, J > 0.

Each nearest-neighbour pair is counted once. Every site has q = 4 neighbours. T is the temperature and k is Boltzmann's constant. Write K = J/kT, x = exp(−K) and y = λ/kT. The index m = −, 0, + names a constant configuration, and its energy per site is

e_0 = 0, e_+ = −λ − h, e_− = −λ + h.

At λ = h = 0 these three configurations are the ground states, all with energy zero. C denotes a positive constant that does not depend on K and may differ from line to line. O(x⁸) denotes a quantity of modulus at most C x⁸.

RESULT

There are constants b > 0 and K₀ such that for K ≥ K₀ and |λ|, |h| ≤ bJ the following holds.

(R1) The phases −, 0 and + are all stable at one point, h = 0 and λ = λ_t(T).

(R2) This point lies at

λ_t = kT [x⁴ + 2x⁶ + O(x⁸)].

The leading term is kT exp(−qJ/kT) with q = 4.

(R3) At h = 0 the 0 phase alone is stable for λ < λ_t, and the + and − phases alone are stable for λ > λ_t. Since λ_t > 0 for large K, the 0 phase alone is stable at λ = h = 0, where the three ground states have equal energy.

The leading term comes from counting. One site can leave the 0 configuration in two ways at cost 4J, but it can leave the + configuration in one way at that cost. The excess of one excitation lowers the free energy of the 0 phase, and λ_t is the bias that restores the balance.

PREMISES OF THE PROOF

Three known results are used: the Pirogov–Sinai theorem in its truncated form (step 3), the Kotecký–Preiss criterion for cluster expansions (step 4), and the existence of the thermodynamic limit for finite-range interactions.

STEP 1. CONTOURS

Draw a unit square around each site. The sides and corners of these squares are the edges and vertices of the dual lattice. Mark each dual edge that separates two unequal spins. A contour γ is a connected component of the marked edges, where edges that share a vertex count as connected, together with the spins next to it. Its number of edges is |γ|.

Let A be a component of the plane without γ. All sites of A that touch γ, by a side or by a corner, have the same spin. To see this, note that γ is connected, so the border of A is traced by a single closed walk. Successive squares of A along this walk are separated by dual edges that start on γ but do not belong to it. If one of these edges separated unequal spins, it would be marked and connected to γ, hence part of γ. The spins are therefore equal along the walk. A contour thus assigns one label to each component of its complement. Call γ an m-contour if the label of the unbounded component is m. Let A_1, A_2, ... be the bounded components and m_1, m_2, ... their labels.

The coupling energy of a contour is

E(γ) = J Σ (spin difference across the edge)² ≥ J|γ|,

where the sum runs over the edges of γ. This bound is the Peierls condition.

STEP 2. PARTITION FUNCTIONS IN CONTOUR FORM

Let V be a finite set of sites without holes. Define Z_m(V) as the sum of exp(−H/kT) over the configurations on V in which all sites that touch the border of V, by a side or by a corner, have spin m. No contour then touches the border. The energy of a configuration is the sum of E(γ) over its contours plus the sum of e_{s_i} over its sites.

Sum first over the outer contours, those not enclosed by another one. Inside each A_j of an outer contour the remaining sum is Z_{m_j}(A_j). Multiply and divide by Z_m(A_j), and define

w_m(γ) = exp(−E(γ)/kT) Π_j Z_{m_j}(A_j)/Z_m(A_j).

The factors Z_m(A_j) that are left over can be treated in the same way. The regions shrink each time, so the procedure ends, and

Z_m(V) = exp(−e_m|V|/kT) Σ Π w_m(γ).

The sum runs over all families of m-contours in V of which no two share a vertex and none touches the border. The labels no longer have to match between nested contours.

STEP 3. THE PIROGOV–SINAI THEOREM

Call the phase m stable at (λ, h) if

w_m(γ) ≤ exp(−cK|γ|) for all m-contours γ,

where c, with 0 < c ≤ 1, is the constant of the following theorem.

The theorem applies in two or more dimensions to translation-invariant interactions of finite range with finitely many spin values, finitely many constant ground states at the reference point and the Peierls condition. All this holds here, with λ = h = 0 as reference point. The theorem provides constants b, c and K₀ such that for K ≥ K₀ and |λ|, |h| ≤ bJ there are truncated weights

0 ≤ ŵ_m(γ) ≤ min[w_m(γ), exp(−cK|γ|)].

Let φ̂_m be the limit per site of the logarithm of the contour sum in step 2 with ŵ_m in place of w_m. The truncated free energies

f̂_m = e_m − kT φ̂_m

are continuous in λ and h. If f̂_m is the smallest of the three, or one of several equal smallest values, then ŵ_m = w_m for all contours, and m is stable. At every point at least one phase is therefore stable.

K₀ may be enlarged below a finite number of times.

STEP 4. CLUSTER EXPANSION

At most Cⁿ connected sets of n dual edges contain a given vertex, and each can be labelled in at most 3ⁿ ways once the outer label is fixed. A contour has at most |γ| vertices, because each of its vertices belongs to at least two of its edges. Put η = cK/2. For weights bounded by exp(−cK|γ|),

Σ w(γ') exp[(1 + η)|γ'|] ≤ |γ| Σ_{n≥4} (3C)ⁿ exp[(1 − cK/2)n] ≤ |γ|

for large K, where the first sum runs over the contours γ' that share a vertex with γ. This is the Kotecký–Preiss criterion. The logarithm of the contour sum is then an absolutely convergent sum over clusters, which are collections of contours connected through shared vertices, with repetition allowed. A cluster made of one contour taken once contributes the weight of that contour.

The criterion also bounds the tail. Choose as γ a four-edge square through a given vertex. The clusters that contain this vertex, each taken in modulus and multiplied by exp(η × total length), add up to at most 4. Hence clusters of total length at least N contribute at most

4 exp(−cKN/2) per site. (1)

With N = 4 this gives |φ̂_m| ≤ 4 exp(−2cK).

Let p(λ, h) be the limit of ln Z_m(V)/|V| for growing squares V. It does not depend on m, because changing the border spins changes ln Z by at most a constant times the length of the border. If m is stable, then

p = −e_m/kT + φ_m, (2)

where φ_m is the cluster sum per site with the full weights w_m.

STEP 5. A STABLE PHASE CONSISTS MOSTLY OF ITS OWN SPIN

Let m be stable and consider the ensemble of Z_m(V). Removing an outer contour γ from a family leaves an allowed family, and different families leave different remainders. The probability that γ is an outer contour is therefore at most w_m(γ). A site with s_i ≠ m is enclosed by an outer contour. At most n Cⁿ contours of length n enclose a given site, so

Prob(s_i ≠ m) ≤ Σ_{n≥4} n Cⁿ exp(−cKn) ≤ 1/4 (3)

for large K, uniformly in V and i.

STEP 6. EXISTENCE OF A THREE-PHASE POINT

Set h = 0 and consider

g(λ) = min(f̂_+, f̂_−) − f̂_0.

By step 4, g differs from −λ by at most 8kT exp(−2cK) = 8J exp(−2cK)/K, which is smaller than bJ for large K. Thus g is positive at λ = −bJ and negative at λ = bJ. It is continuous, so it vanishes at some λ_t in between. There the 0 phase and at least one of the phases + and − have the smallest truncated free energy and are stable. At h = 0 the reversal of all spins leaves H unchanged and maps the weights w_+ onto the weights w_−. Hence + and − are both stable, and all three phases are stable at λ_t.

STEP 7. UNIQUENESS AND ORDER OF THE PHASES

ln Z_m(V) is a convex function of λ, and its derivative is 1/kT times the mean of Σ s_i². By (3) the mean of s_i² is at most 1/4 in a stable 0 phase and at least 3/4 in a stable + or − phase. A convex function lies above its tangents. Keep h = 0, divide by |V| and let V grow.

If 0 is stable at λ₂, then for λ < λ₂
p(λ₂) − p(λ) ≤ (λ₂ − λ)/(4kT). (4)

If + is stable at λ₁, then for λ > λ₁
p(λ) − p(λ₁) ≥ 3(λ − λ₁)/(4kT). (5)

Suppose that + is stable at λ₁ and 0 is stable at some λ₂ > λ₁. Then (4) with λ = λ₁ and (5) with λ = λ₂ contradict each other. Apply this twice. Since 0 is stable at λ_t, the phases + and − are not stable for λ < λ_t. Since + is stable at λ_t, the 0 phase is not stable for λ > λ_t. At least one phase is stable at every point, which proves the ordering in (R3) and the uniqueness of λ_t on the line h = 0.

The ordering does not depend on the border spins. Let a be the mean of s_i² per site in V at some λ < λ_t, with any fixed spins on the border. Convexity bounds a by kT/(λ_t − λ) times the increase of ln Z/|V| from λ to λ_t. In the limit this bound is at most 1/4 by (4). Even a border of + spins then leaves a system made mostly of zeros.

Now let h > 0 and suppose that − is stable. By (3) the mean spin in this phase is at most −3/4 + 1/4 = −1/2. The tangent in the variable h, followed from h to −h, gives

p(λ, −h) ≥ p(λ, h) + h/kT.

Spin reversal gives p(λ, −h) = p(λ, h), a contradiction. The − phase is therefore not stable for h > 0, and by symmetry the + phase is not stable for h < 0. All three phases can be stable at h = 0 alone, which completes (R1).

STEP 8. THE BALANCE EQUATION

At the three-phase point (2) holds for m = 0 and for m = +. Equating the two expressions gives

y = λ_t/kT = φ_0 − φ_+. (6)

By (1), |y| ≤ 8 exp(−2cK) ≤ 1 for large K.

STEP 9. WHICH CLUSTERS HAVE LENGTH BELOW EIGHT

Let the sites enclosed by a contour fit into a smallest rectangle of a by d sites. The contour is connected, so its outer border has at least 2(a + d) edges. If it encloses three or more sites, then ad ≥ 3, so a + d ≥ 4 and the length is at least 8. Two sites that touch at a corner have a = d = 2 and also need 8 edges. This leaves single sites, with 4 edges, and pairs of neighbours, with 6 edges if their spins are equal and 7 if they differ. A cluster with two or more contours has total length at least 8.

In these small regions every enclosed site touches the border, so Z_m(A) is a single Boltzmann factor. The weights at h = 0 follow.

Single site, outer label 0: the site becomes + or −, each with weight x⁴ exp(y).
Single site, outer label +: the site becomes 0 with weight x⁴ exp(−y), or − with weight x¹⁶.
Equal pair, outer label 0: the pair becomes ++ or −−, each with weight x⁶ exp(2y).
Equal pair, outer label +: the pair becomes 00 with weight x⁶ exp(−2y), or −− with weight x²⁴.
Unequal pair: around + and − in the 0 configuration the energy is 3J + 3J + 4J = 10J. Around 0 and − in the + configuration it is 3J + 12J + J = 16J.

There are two pairs of neighbours per site, one horizontal and one vertical.

STEP 10. THE REMAINDER

Choose a fixed integer N ≥ 16/c. By (1), clusters of total length at least N contribute at most 4x⁸ per site. The clusters with lengths from 8 to N − 1 are finite in number per site. Their contours have total coupling energy at least 8J. The ratios of partition functions in their weights are bounded, because the coupling energy is not negative and |y| ≤ 1:

Z_n(A)/Z_m(A) ≤ 3^|A| exp(2|A|).

Here n and m are any two labels, and |A| is bounded because the length is. These clusters therefore contribute O(x⁸) per site. The weights x¹⁶ and x²⁴ and those of the unequal pairs are O(x⁸) as well. Hence

φ_0 = 2x⁴ exp(y) + 4x⁶ exp(2y) + O(x⁸), (7)
φ_+ = x⁴ exp(−y) + 2x⁶ exp(−2y) + O(x⁸). (8)

STEP 11. SOLUTION

Insert (7) and (8) into (6):

y = 2x⁴ exp(y) − x⁴ exp(−y) + 4x⁶ exp(2y) − 2x⁶ exp(−2y) + O(x⁸). (9)

Since |y| ≤ 1, the right-hand side is O(x⁴), and so is y. The exponentials in (9) then differ from 1 by O(x⁴), which changes the right-hand side by O(x⁸). What remains is

y = (2 − 1)x⁴ + (4 − 2)x⁶ + O(x⁸) = x⁴ + 2x⁶ + O(x⁸).

Multiplication by kT gives (R2). The leading term is positive and exceeds the remainder for large K, so λ_t > 0. With the ordering from step 7 the 0 phase alone is stable at λ = h = 0, which completes (R3).

NUMERICAL ILLUSTRATION

Consider a model layer of a ferroelectric memory oxide, described by the Blume–Capel model on the square lattice. Each cell is polar up (s = +1), polar down (s = −1) or nonpolar (s = 0). The parameter λ is the energy by which an isolated choice of a polar cell is favoured over a nonpolar one, and h represents the applied field. The coupling is assumed to be J = 75 meV, the temperature is 300 K, and the resulting K is assumed to lie in the range K ≥ K₀ of the proof.

Thermal energy: kT = 25.9 meV.
Reduced coupling: K = J/kT = 2.90.
Cost of a single-site excitation: 4J = 300 meV.
Its Boltzmann factor: x⁴ = 9.12 × 10⁻⁶.
Leading term: kT x⁴ = 2.36 × 10⁻⁴ meV.
With the second term: λ_t ≈ kT(x⁴ + 2x⁶) = 2.37 × 10⁻⁴ meV.

The pair excitations raise the leading value by 0.60 percent. In this model, at zero field, the two polar phases coexist with the nonpolar phase when a polar cell is favoured by 2.37 × 10⁻⁴ meV, to the order of the terms kept. At λ = 0 the layer is in the nonpolar phase.